## The traction-free exterior in coherent hysteresis

Lithium insertion converts FePO₄ ($\alpha$) into LiFePO₄ ($\beta$). Let $c$ be the filled fraction of lithium sites, $\bar c$ its mean and $f(c)$ the stress-free free energy per site. If the exterior of a coherent crystal is assumed traction-free, its mean strain follows $\bar c$ at no cost. Here the voltage gap is derived without that assumption.

**Model.** A plate of thickness $h$ contains coherent $\alpha$ and $\beta$ layers parallel to its faces and symmetric about its midplane. Both phases have shear modulus $G$ and Poisson ratio $\nu$. The in-plane misfit is $\varepsilon_0c$, equal in all in-plane directions. A lithium-free backing of total thickness $h_s$ is bonded half to each face, so the plate stays flat. It is unstrained at $c=0$. Edges and interface energies are left out.

**Where the assumption enters.** With zero normal traction, an equibiaxial elastic strain $e$ stores the energy density $Ye^2$, where $Y=2G(1+\nu)/(1-\nu)$. Coherency gives all layers and the backing the same in-plane strain $e$. With site volume $\Omega$, backing modulus $Y_s$ and $r=Y_sh_s/(Yh)$, the energy per site is

$$\phi=\langle f\rangle+\Omega Y\left[\langle(e-\varepsilon_0c)^2\rangle+re^2\right].$$

The traction-free exterior is the case $r=0$. Minimising over $e$ gives $e=\varepsilon_0\bar c/(1+r)$ and

$$\phi=\langle f+Ac^2\rangle-\frac{A\bar c^2}{1+r},\qquad A=\Omega Y\varepsilon_0^2 .$$

At fixed $\bar c$ the last term is constant. The phase compositions $c_\alpha<c_\beta$ therefore follow from the common tangent, of slope $m$, to $f+Ac^2$, and they do not depend on $r$. In the two-phase range

$$\mu=\frac{d\phi}{d\bar c}=m-\frac{2A\bar c}{1+r}.$$

**Corrected gap.** Since $\mu$ falls with $\bar c$, coexistence is unstable at a fixed reservoir potential. Let $f''>0$ for $c\le c_\alpha$ and $c\ge c_\beta$. Then $\alpha$ begins to transform when the reservoir potential rises above $\mu(c_\alpha)$, and $\beta$ when it falls below $\mu(c_\beta)$. Against lithium metal, $V=(\mu_{\rm Li}-\mu)/q$, with $q$ the elementary charge. The charging threshold thus exceeds the discharging threshold by

$$\Delta V=\frac{2A(c_\beta-c_\alpha)}{q(1+r)}=\Delta V_0\,(1-r+\dots),\qquad \Delta V_0=\frac{2A(c_\beta-c_\alpha)}{q}.$$

The expansion holds for $r<1$. The first correction is $-r\,\Delta V_0$. As $r\to\infty$ the gap vanishes, because the backing then holds the mean strain fixed.

**Size in a model electrode.** All parameters here are assumed, so the results belong to the model:

| Parameter | Value |
|---|---|
| $\Omega$ | 0.07 nm³ |
| $G$ | 50 GPa |
| $\nu$ | 0.3 |
| $\varepsilon_0$ | 0.02 |
| $c_\alpha,\ c_\beta$ | 0.05, 0.95 |
| $h,\ h_s$ | 100 nm, 10 nm |
| $Y_s$ | 100 GPa |

They give $A=$ 32.5 meV per site and a traction-free gap $\Delta V_0=$ 58.4 mV. The backing has $r=$ 0.0538, so the first correction lowers the gap by 3.1 mV, or 5.4%. The full expression gives a reduction of 3.0 mV and leaves a gap of 55.4 mV.